**One-band hoppings of the four-band CuO$_2$ model with an axial orbital**

The model has Cu $d$, axial $s$ and oxygen $p_x,p_y$ levels $\epsilon_d,\epsilon_s,\epsilon_p$ with hoppings $t_{pd},t_{sp}$; $d=(\epsilon-\epsilon_d)(\epsilon-\epsilon_p)/4t_{pd}^2$, $s=(\epsilon_s-\epsilon)(\epsilon-\epsilon_p)/4t_{sp}^2$ and $r=1/[2(1+s)]$ are taken at $\epsilon_F$. Löwdin downfolding gives $t'/t=r-r^3/4-5r^5/16+\dots$, rising strictly to $(20-6\pi)/(12-3\pi)$ at $\epsilon_s=\epsilon_F$, and $t''/t'=1/2+3r^4/32+\dots$. The program asserts the secular determinant and hyperbolic Fermi line symbolically, and tests the hopping series, the end-point values and the Wronskian bound against matrix downfolding and series summation. It also asserts the filling, the $t$–$t'$ contour with ratio $1/(2+s-d)$, the nodal velocity, $d\epsilon_F/d\epsilon_s$ as the Fermi-line $s$ weight, and the $N=0,1$ NMTO energies and error laws against diagonalization and linear solves. For $\epsilon_p=0$, $\epsilon_d=1$, $t_{pd}=1.5$, $t_{sp}=2$ eV at half filling, lowering $\epsilon_s$ from 15 to 5 eV raises the Löwdin ratio from 0.146 to 0.349, the contour ratio from 0.280 to 0.587 and the Wannier ratio from −0.015 to 0.213. The $N=1$ band stays within 0.05 eV of the four-band result on the grid, and at $t_{sp}=0$ the Wannier ratio is −0.157 while the Löwdin $t'$ vanishes.

## Verification by program

```python
# Four-band CuO2 plane (Cu d, axial s, O px, O py; hoppings tpd, tsp), a = 1, eV.
# E(k) = const - 2t(cx+cy) + 4t' cx cy - 2t''(cos2kx+cos2ky), cx = cos kx.
# u=(cx+cy)/2, v=(cx-cy)/2, d=(e-ed)(e-ep)/4tpd^2, s=(es-e)(e-ep)/4tsp^2,
# r=1/(2(1+s)), z=2r, F=1-u-v^2/(1-u+s), K(e)=e-H_dd(e)=4tpd^2 (d-F)/(e-ep).
# Under test: Loewdin one-band E=eF+(F-d)/ddot has, with A_m=|binom(1/2,m+1)|,
#  ddot t=sum A^2 z^2m, ddot t'=sum A^2 z^(2m+1)(1-m)/(m+2),
#  ddot t''=sum A^2 z^(2m+1)(1-m)^2/(m+2)^2; t'/t=r-r^3/4-5r^5/16+... rises strictly
#  to (20-6pi)/(12-3pi); deF/des = Fermi-line s weight; exact t-t' contour with
#  ratio 1/(2+s-d); N=0,1 NMTO energies and error laws; Wannier hoppings.
import numpy as np, sympy as sp, mpmath as mp
from scipy.optimize import brentq
from scipy.special import ellipk, ellipe
from scipy.integrate import quad

pi = np.pi
ep, ed, tpd, tsp = 0.0, 1.0, 1.5, 2.0

def Hk(kx, ky, es, ts=tsp):
    # Bloch sum over the four Cu-O bonds; basis d, s, px, py
    kx, ky = np.atleast_1d(kx), np.atleast_1d(ky)
    H = np.zeros((kx.size, 4, 4), complex)
    for sg in (1, -1):
        H[:, 0, 2] += sg*tpd*np.exp(0.5j*sg*kx)
        H[:, 0, 3] -= sg*tpd*np.exp(0.5j*sg*ky)
        H[:, 1, 2] += sg*ts*np.exp(0.5j*sg*kx)
        H[:, 1, 3] += sg*ts*np.exp(0.5j*sg*ky)
    H = H + H.conj().transpose(0, 2, 1)
    H[:, 0, 0], H[:, 1, 1], H[:, 2, 2], H[:, 3, 3] = ed, es, ep, ep
    return H

def grid(n):
    k = (np.arange(n) + 0.5)*2*pi/n - pi
    X, Y = np.meshgrid(k, k)
    return X.ravel(), Y.ravel()

def hops(E, kx, ky):
    return np.array([-np.mean(np.cos(kx)*E), np.mean(np.cos(kx)*np.cos(ky)*E),
                     -np.mean(np.cos(2*kx)*E)])

dfun = lambda e: (e-ed)*(e-ep)/(4*tpd**2)
ddot = lambda e: (2*e-ed-ep)/(4*tpd**2)
sfun = lambda e, es: (es-e)*(e-ep)/(4*tsp**2)
band = lambda kx, ky, es, ts=tsp: np.linalg.eigvalsh(Hk(kx, ky, es, ts))[:, 2]

def lowdin_matrix(e, kx, ky, es, ts=tsp):
    H = Hk(kx, ky, es, ts)
    x = np.linalg.solve(e*np.eye(3) - H[:, 1:, 1:], H[:, 1:, :1])
    return (H[:, 0, 0] + (H[:, :1, 1:] @ x)[:, 0, 0]).real

def tau_matrix(r, kx, ky, e=3.0):
    es = e + (1/(2*r) - 1)*4*tsp**2/(e-ep)
    return hops(lowdin_matrix(e, kx, ky, es), kx, ky)*(e-ep)/(4*tpd**2)

def tau_series(z, M=2000):
    m = np.arange(M)
    A = 0.5*np.concatenate(([1.0], np.cumprod((2*m[:-1]+1)/(2*m[:-1]+4))))
    w = A**2*z**(2.0*m)
    q = (1-m)/(m+2)
    return np.array([w.sum(), z*(w*q).sum(), z*(w*q*q).sum()])

def kink(e, kx, ky, es):
    u, v = (np.cos(kx)+np.cos(ky))/2, (np.cos(kx)-np.cos(ky))/2
    s, a = sfun(e, es), 4*tpd**2/(e-ep)
    F = 1 - u - v**2/(1-u+s)
    sdot = (es+ep-2*e)/(4*tsp**2)
    return a*(dfun(e)-F), 1 + a*F/(e-ep) - a*sdot*v**2/(1-u+s)**2

def nmto_formula(mesh, kx, ky, es):
    K0, D0 = kink(mesh[0], kx, ky, es)
    if len(mesh) == 1:
        return mesh[0] - K0/D0
    K1, D1 = kink(mesh[1], kx, ky, es)
    h = mesh[0] - mesh[1]
    G01 = (1/K0 - 1/K1)/h
    G001 = (-D0/K0**2 - G01)/h
    G0011 = (-D0/K0**2 - D1/K1**2 - 2*G01)/h**2
    return mesh[1] + G001/G0011

def nmto_rayleigh(mesh, kx, ky, es):
    H = Hk(kx, ky, es)
    x = np.zeros((H.shape[0], 4, 1), complex); x[:, 0, 0] = 1
    for e in mesh:
        x = np.linalg.solve(e*np.eye(4) - H, x)
    xh = x.conj().transpose(0, 2, 1)
    return ((xh @ H @ x)[:, 0, 0]/(xh @ x)[:, 0, 0]).real

gx, gw = np.polynomial.legendre.leggauss(200)
def empty_fraction(d, s):
    # area around (pi,pi) bounded by the hyperbola (Q-cx)(Q-cy)=R^2
    Q, R = 1 + (s-d)/2, (s+d)/2
    pd_ = pi - np.arccos(1-d)
    p = (gx+1)*pd_/2
    q = pi - np.arccos(np.clip(Q - R**2/(Q+np.cos(p)), -1, 1))
    return (pd_*np.dot(gw, q) - pd_**2)/pi**2

etop = brentq(lambda e: dfun(e)-2, ed, 20)
def fermi(es):
    return brentq(lambda e: empty_fraction(dfun(e), sfun(e, es)) - 0.5,
                  ed+0.1, etop-1e-6, xtol=1e-14)

# symbolic determinant and hyperbola
e_, ed_, ep_, es_, a_, b_, sx, sy, D, S = sp.symbols('e ed ep es a b sx sy D S', real=True)
Hs = sp.Matrix([[ed_, 0, 2*sp.I*a_*sx, -2*sp.I*a_*sy], [0, es_, 2*sp.I*b_*sx, 2*sp.I*b_*sy],
                [-2*sp.I*a_*sx, -2*sp.I*b_*sx, ep_, 0], [2*sp.I*a_*sy, -2*sp.I*b_*sy, 0, ep_]])
cx_, cy_ = 1-2*sx**2, 1-2*sy**2
u_, v_ = (cx_+cy_)/2, (cx_-cy_)/2
P = (1-u_-D)*(1-u_+S) - v_**2
Pe = P.subs({D: (e_-ed_)*(e_-ep_)/(4*a_**2), S: (es_-e_)*(e_-ep_)/(4*b_**2)})
assert sp.expand((e_*sp.eye(4)-Hs).det(method='berkowitz') - 16*a_**2*b_**2*Pe) == 0
Q_ = 1 + (S-D)/2
assert sp.expand(P - ((Q_-cx_)*(Q_-cy_) - (S+D)**2/4)) == 0

# moments by quadrature
for m in range(6):
    Am = abs(float(mp.binomial(0.5, m+1)))
    assert abs(quad(lambda x: np.cos(x)**(2*m)*np.sin(x)**2, 0, pi)[0]/pi - Am) < 1e-11
    assert abs(quad(lambda x: np.cos(x)**(2*m)*np.sin(x)**4, 0, pi)[0]/pi - 3*Am/(2*m+4)) < 1e-11

# series, elliptic form and Wronskian bound against matrix downfolding
kx, ky = grid(96)
bound = (2 - 6/pi)/8
for r in np.linspace(0.04, 0.48, 12):
    tm, z = tau_matrix(r, kx, ky), 2*r
    assert np.max(abs(tm - tau_series(z))) < 1e-10
    assert abs(tm[0] - (2/pi*(2*ellipe(z*z)-(1-z*z)*ellipk(z*z)) - 1)/z**2) < 1e-10
    dt = (tau_matrix(r+1e-4, kx, ky) - tau_matrix(r-1e-4, kx, ky))/4e-4
    assert tm[0]*dt[1] - tm[1]*dt[0] > bound
r = 0.05
tm = tau_matrix(r, kx, ky)
c5, c4 = (tm[1]/tm[0] - r + r**3/4)/r**5, (tm[2]/tm[1] - 0.5)/r**4
assert abs(c5 + 5/16) < 5e-3 and abs(c4 - 3/32) < 2e-3   # next orders are O(r^2)

# limit es = eF; the point singularity at Gamma leaves a grid error of order h^4
tl = tau_matrix(0.5, *grid(400))
assert abs(tl[0] - (4/pi-1)) < 1e-6 and abs(tl[1] - (20/(3*pi)-2)) < 1e-6
limit = (20-6*pi)/(12-3*pi)
assert abs(tl[1]/tl[0] - limit) < 1e-5
A2 = lambda m: mp.binomial(mp.mpf(1)/2, m+1)**2
dt0 = float(mp.nsum(lambda m: 2*m*A2(m), [0, mp.inf]))
dt1 = float(mp.nsum(lambda m: (2*m+1)*(1-m)/(m+2)*A2(m), [0, mp.inf]))
assert abs(dt0 - (2-6/pi)) < 1e-8 and abs(dt1 - (2-6/pi)) < 1e-8

print(f"inputs: ep={ep} ed={ed} tpd={tpd} tsp={tsp} eV, half filling, N=1 mesh eF, eF+1 eV")
print(f"band top at (pi,pi) = {etop:.4f} eV")
print(f"r=0.05: r^5 coefficient of t'/t = {c5:.4f}, r^4 coefficient of t''/t' = {c4:.4f}")
print(f"z=1: tau={tl[0]:.5f} tau'={tl[1]:.5f} tau''={tl[2]:.5f} t'/t={limit:.5f}")
print(f"z=1: dtau/dz={dt0:.5f} dtau'/dz={dt1:.5f}, Wronskian bound={bound:.5f}")

tx, tw = np.polynomial.legendre.leggauss(64)
th, tw = (tx+1)*pi/8, tw*pi/8
rows = []
for es in (15.0, 10.0, 7.0, 5.0):
    eF = fermi(es)
    d, s = dfun(eF), sfun(eF, es)
    r = 1/(2*(1+s))
    assert band(pi, 0.0, es)[0] < eF
    # Fermi line from diagonalization along rays out of (pi,pi)
    ray = lambda p, t: (pi - p*np.cos(t), pi - p*np.sin(t))
    rho = np.array([brentq(lambda p: band(*ray(p, t), es)[0] - eF, 0, pi/np.cos(t),
                           xtol=1e-14) for t in th])
    fx, fy = ray(rho, th)
    assert abs(np.dot(tw, rho**2)/pi**2 - 0.5) < 1e-7
    assert np.max(abs(lowdin_matrix(eF, fx, fy, es) - eF)) < 1e-10
    rc = 1/(2+s-d)
    assert np.ptp(-2*(np.cos(fx)+np.cos(fy)) + 4*rc*np.cos(fx)*np.cos(fy)) < 1e-10
    vec = np.linalg.eigh(Hk(fx, fy, es))[1][:, :, 2]
    assert np.max(abs(kink(eF, fx, fy, es)[1]*abs(vec[:, 0])**2 - 1)) < 1e-10
    slope = (band(*ray(rho-1e-5, th), es) - band(*ray(rho+1e-5, th), es))/2e-5
    wt = tw*rho/slope
    ws = np.dot(wt, abs(vec[:, 1])**2)/wt.sum()
    dEF = (fermi(es+1e-3) - fermi(es-1e-3))/2e-3
    assert abs(ws - dEF) < 1e-6 and 0 < ws < 1
    kn, h = np.arccos(1-d), 1e-5
    vn = np.sin(kn)/(np.sqrt(2)*ddot(eF))
    vnum = (band(kn+h, kn+h, es) - band(kn-h, kn-h, es))[0]/(2*np.sqrt(2)*h)
    assert abs(vn - vnum) < 1e-7
    tL = tau_series(2*r)/ddot(eF)
    Kn = kink(eF, kn, kn, es)[1]
    assert np.max(abs(hops(lowdin_matrix(eF, kx, ky, es), kx, ky)/Kn - tL)) < 1e-10
    Ex = band(kx, ky, es)
    E0, E1 = nmto_formula([eF], kx, ky, es), nmto_formula([eF, eF+1], kx, ky, es)
    assert np.max(abs(E0 - nmto_rayleigh([eF], kx, ky, es))) < 1e-8
    assert np.max(abs(E1 - nmto_rayleigh([eF, eF+1], kx, ky, es))) < 1e-8
    err0, err1 = np.max(abs(E0-Ex)), np.max(abs(E1-Ex))
    assert err1 < err0
    h0, h1, hw = hops(E0, kx, ky), hops(E1, kx, ky), hops(Ex, kx, ky)
    rows.append([r, tL[1]/tL[0], rc, h0[1]/h0[0], h1[1]/h1[0], hw[1]/hw[0]])
    print(f"es={es:.1f} eV: eF={eF:.4f} eV, es-eF={es-eF:.4f} eV, d={d:.4f}, s={s:.4f}, r={r:.4f}")
    print(f"  ddot={ddot(eF):.4f} 1/eV, nodal Kdot={Kn:.4f}, k_node={kn:.4f} 1/a, v_node={vn:.4f} eV a")
    print(f"  deF/des={dEF:.4f}, Fermi-line s weight={ws:.4f}, r-r^3/4={r-r**3/4:.4f}")
    print(f"  Loewdin: t={tL[0]:.4f} t'={tL[1]:.4f} t''={tL[2]:.4f} eV, "
          f"t'/t={tL[1]/tL[0]:.4f}, t''/t'={tL[2]/tL[1]:.4f}")
    print(f"  t'/t: contour={rc:.4f} N0={rows[-1][3]:.4f} N1={rows[-1][4]:.4f} Wannier={rows[-1][5]:.4f}")
    print(f"  Wannier t={hw[0]:.4f} t'={hw[1]:.4f} t''={hw[2]:.4f} eV; "
          f"max error N0={err0:.4f} N1={err1:.4f} eV")
assert np.all(np.diff(np.array(rows), axis=0) > 0)

# contour ratio tends to 2r for a remote axial level
eFfar = fermi(1000.0)
far = 1/(2+sfun(eFfar, 1000.0)-dfun(eFfar))*(1+sfun(eFfar, 1000.0))
assert abs(far - 1) < 1e-2
print(f"es=1000 eV: contour ratio/(2r) = {far:.4f}")

# NMTO error laws at a general k point
k0, es = (2.0, 0.7), 7.0
ev, U = np.linalg.eigh(Hk(*k0, es)[0])
w, ek, o = abs(U[0])**2, ev[2], [0, 1, 3]
for mesh in ([ek+1e-3], [ek-0.05, ek+0.05]):
    N = len(mesh) - 1
    law = np.sum(w[o]/w[2]/(ev[o]-ek)**(2*N+1))
    got = (nmto_formula(mesh, *k0, es) - ek)/np.prod((np.array(mesh)-ek)**2)
    assert abs(got/law - 1) < 0.02   # finite mesh offsets give the small remainder
    print(f"k=(2.0,0.7), es=7 eV, e={ek:.4f} eV, N={N}: error prefactor {got:.5f}, "
          f"law {law:.5f} eV^-{2*N+1}")

# axial orbital decoupled
eF0 = brentq(lambda e: dfun(e)-1, ed, etop)
l0 = hops(lowdin_matrix(eF0, kx, ky, 100.0, 0.0), kx, ky)
w0 = hops(band(kx, ky, 100.0, 0.0), kx, ky)
assert abs(l0[1]) < 1e-12 and w0[1] < -1e-3
print(f"tsp=0: eF={eF0:.4f} eV, Loewdin |t'/t|={abs(l0[1]/l0[0]):.4f}, Wannier t'/t={w0[1]/w0[0]:.4f}")

# axial level at the Fermi energy, checked by counting eigenvalues on a grid
dc = brentq(lambda d: empty_fraction(d, 0.0) - 0.5, 0.01, 1.99)
ec = brentq(lambda e: dfun(e)-dc, ed, etop)
assert abs(np.mean(band(*grid(300), ec) > ec) - 0.5) < 3e-3
print(f"es=eF at {ec:.4f} eV: d={dc:.4f}, Loewdin t'/t={tl[1]/tl[0]:.4f}, contour={1/(2-dc):.4f}")
print("all assertions hold")
```

Printed output:

```
inputs: ep=0.0 ed=1.0 tpd=1.5 tsp=2.0 eV, half filling, N=1 mesh eF, eF+1 eV
band top at (pi,pi) = 4.7720 eV
r=0.05: r^5 coefficient of t'/t = -0.3139, r^4 coefficient of t''/t' = 0.0945
z=1: tau=0.27324 tau'=0.12207 tau''=0.06385 t'/t=0.44674
z=1: dtau/dz=0.09014 dtau'/dz=0.09014, Wronskian bound=0.01127
es=15.0 eV: eF=3.2874 eV, es-eF=11.7126 eV, d=0.8355, s=2.4065, r=0.1468
  ddot=0.6194 1/eV, nodal Kdot=1.6958, k_node=1.4055 1/a, v_node=1.1260 eV a
  deF/des=0.0135, Fermi-line s weight=0.0135, r-r^3/4=0.1460
  Loewdin: t=0.4058 t'=0.0592 t''=0.0296 eV, t'/t=0.1460, t''/t'=0.5000
  t'/t: contour=0.2800 N0=-0.0883 N1=-0.0209 Wannier=-0.0146
  Wannier t=0.4192 t'=-0.0061 t''=0.0676 eV; max error N0=0.2884 N1=0.0498 eV
es=10.0 eV: eF=3.1957 eV, es-eF=6.8043 eV, d=0.7797, s=1.3590, r=0.2120
  ddot=0.5991 1/eV, nodal Kdot=1.6871, k_node=1.3486 1/a, v_node=1.1514 eV a
  deF/des=0.0249, Fermi-line s weight=0.0249, r-r^3/4=0.2096
  Loewdin: t=0.4222 t'=0.0884 t''=0.0442 eV, t'/t=0.2094, t''/t'=0.5002
  t'/t: contour=0.3877 N0=-0.0217 N1=0.0478 Wannier=0.0538
  Wannier t=0.4249 t'=0.0229 t''=0.0836 eV; max error N0=0.3320 N1=0.0463 eV
es=7.0 eV: eF=3.1014 eV, es-eF=3.8986 eV, d=0.7241, s=0.7557, r=0.2848
  ddot=0.5781 1/eV, nodal Kdot=1.6776, k_node=1.2913 1/a, v_node=1.1757 eV a
  deF/des=0.0397, Fermi-line s weight=0.0397, r-r^3/4=0.2790
  Loewdin: t=0.4421 t'=0.1230 t''=0.0616 eV, t'/t=0.2783, t''/t'=0.5008
  t'/t: contour=0.4922 N0=0.0569 N1=0.1259 Wannier=0.1316
  Wannier t=0.4325 t'=0.0569 t''=0.1024 eV; max error N0=0.3809 N1=0.0427 eV
es=5.0 eV: eF=3.0057 eV, es-eF=1.9943 eV, d=0.6698, s=0.3746, r=0.3637
  ddot=0.5568 1/eV, nodal Kdot=1.6673, k_node=1.2343 1/a, v_node=1.1987 eV a
  deF/des=0.0574, Fermi-line s weight=0.0574, r-r^3/4=0.3517
  Loewdin: t=0.4663 t'=0.1628 t''=0.0818 eV, t'/t=0.3490, t''/t'=0.5027
  t'/t: contour=0.5866 N0=0.1414 N1=0.2089 Wannier=0.2127
  Wannier t=0.4424 t'=0.0941 t''=0.1230 eV; max error N0=0.4350 N1=0.0391 eV
es=1000 eV: contour ratio/(2r) = 1.0000
k=(2.0,0.7), es=7 eV, e=2.8830 eV, N=0: error prefactor -0.11442, law -0.11447 eV^-1
k=(2.0,0.7), es=7 eV, e=2.8830 eV, N=1: error prefactor -0.00517, law -0.00517 eV^-3
tsp=0: eF=3.5414 eV, Loewdin |t'/t|=0.0000, Wannier t'/t=-0.1570
es=eF at 2.8499 eV: d=0.5858, Loewdin t'/t=0.4467, contour=0.7071
all assertions hold
```
